# Multilayer X-ray reflectivity by Parratt recursion with rough interfaces: test program

```python
"""X-ray reflectivity of a layered metal film by Parratt recursion.

Result under test: X_j = (r_j + X_below*E)/(1 + r_j*X_below*E), R = |X_0|^2,
with E = exp(2i k d) of the layer below and
r_j = (k_j-k_below)/(k_j+k_below) * exp(-2 k_j k_below sigma^2).
theta: grazing angle; chi = 1-n^2; n = 1-delta+i*beta; k: normal wavevector
(1/nm); d: layer thickness (nm); sigma: rms interface width (nm).
Time factor exp(-i omega t), so Im k >= 0 means decay with depth.
Densities, attenuation and f' below are rough typical inputs.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.signal import find_peaks
from scipy.special import ndtr

ENERGY = 8.05  # keV
R_E = const.physical_constants["classical electron radius"][0]
# atomic number, molar mass g/mol, attenuation cm2/g, dispersion term f'
ATOM = {"Al": (13, 26.98, 50.0, 0.20), "Si": (14, 28.09, 64.0, 0.25),
        "O": (8, 16.00, 11.5, 0.05)}
# composition, density g/cm3
MATERIAL = {"Al2O3": ({"Al": 2, "O": 3}, 3.10), "Al": ({"Al": 1}, 2.70),
            "SiO2": ({"Si": 1, "O": 2}, 2.20), "Si": ({"Si": 1}, 2.33)}


def wavelength(energy=ENERGY):
    return const.h * const.c / (energy * 1e3 * const.e) * 1e9


LAM = wavelength()
K0 = 2 * np.pi / LAM


def attenuation(name):
    """Linear attenuation coefficient in 1/cm."""
    parts, density = MATERIAL[name]
    mass = sum(c * ATOM[a][1] for a, c in parts.items())
    return density * sum(c * ATOM[a][1] * ATOM[a][2]
                         for a, c in parts.items()) / mass


def delta_beta(name, energy=ENERGY, dispersion=False):
    parts, density = MATERIAL[name]
    mass = sum(c * ATOM[a][1] for a, c in parts.items())
    electrons = sum(c * (ATOM[a][0] + dispersion * ATOM[a][3])
                    for a, c in parts.items())
    rho_e = density * 1e6 * const.N_A / mass * electrons
    lam_m = wavelength(energy) * 1e-9
    return (R_E * lam_m**2 * rho_e / (2 * np.pi),
            attenuation(name) * 100 * lam_m / (4 * np.pi))


def chi_of(name, energy=ENERGY, dispersion=False):
    delta, beta = delta_beta(name, energy, dispersion)
    eta = complex(delta, -beta)
    return eta * (2 - eta)


def normal_k(theta, chi, lam=LAM):
    return 2 * np.pi / lam * np.sqrt(np.sin(theta)**2 - chi + 0j)


def parratt(theta, chi, d, sigma, lam=LAM, p_wave=False,
            long_corr=False, trace=None):
    """Reflected amplitude; chi lists air, layers, substrate.

    long_corr puts k_j squared for k_j*k_below in the roughness factor;
    this is not an average over laterally correlated roughness.
    """
    k = [normal_k(theta, c, lam) for c in chi]
    g = [q / (1 - c) for q, c in zip(k, chi)] if p_wave else k
    x = 0j
    for j in reversed(range(len(sigma))):
        partner = k[j] if long_corr else k[j + 1]
        r = (g[j] - g[j + 1]) / (g[j] + g[j + 1])
        r = r * np.exp(-2 * k[j] * partner * sigma[j]**2)
        if j < len(d):
            x = x * np.exp(2j * k[j + 1] * d[j])
        x = (r + x) / (1 + r * x)
        if trace is not None:
            trace.append((j, r, x))
    return x


def boundary_match(theta, chi, d):
    """Solve continuity of field and slope at all sharp interfaces at once."""
    k = [normal_k(theta, c) for c in chi]
    n = len(d)
    m = np.zeros((2 * n + 2, 2 * n + 2), complex)
    rhs = np.zeros(2 * n + 2, complex)
    for i in range(n + 1):
        row = 2 * i
        if i == 0:
            m[0, 0], m[1, 0] = 1, -k[0]
            rhs[0], rhs[1] = -1, -k[0]
        else:
            e = np.exp(1j * k[i] * d[i - 1])
            m[row, 2 * i - 1], m[row, 2 * i] = e, 1
            m[row + 1, 2 * i - 1], m[row + 1, 2 * i] = k[i] * e, -k[i]
        m[row, 2 * i + 1] -= 1
        m[row + 1, 2 * i + 1] -= k[i + 1]
        if i < n:
            e = np.exp(1j * k[i + 1] * d[i])
            m[row, 2 * i + 2] -= e
            m[row + 1, 2 * i + 2] += k[i + 1] * e
    return np.linalg.solve(m, rhs)[0]


def graded(theta, chi, d, sigma, step):
    """Amplitude from thin sharp slices of the error-function profile."""
    z_int = np.concatenate(([0.0], np.cumsum(d)))
    margin = 6 * max(sigma)
    length = z_int[-1] + 2 * margin
    count = int(np.ceil(length / step))
    h = length / count
    z = -margin + (np.arange(count) + 0.5) * h
    profile = sum((chi[j + 1] - chi[j]) * ndtr((z - z_int[j]) / sigma[j])
                  for j in range(len(sigma)))
    x = parratt(theta, [0, *profile, chi[-1]], [h] * count, [0] * (count + 1))
    return x * np.exp(-2j * normal_k(theta, 0) * margin)


def amplitude_sweep(k, d, exp):
    """Unscaled up and down amplitudes carried upward from the substrate."""
    down, up = k[0] * 0 + 1, k[0] * 0
    for j in reversed(range(len(k) - 1)):
        s, t = k[j] + k[j + 1], k[j] - k[j + 1]
        down, up = ((s * down + t * up) / (2 * k[j]),
                    (t * down + s * up) / (2 * k[j]))
        if j > 0:
            down = down * exp(-1j * k[j] * d[j - 1])
            up = up * exp(1j * k[j] * d[j - 1])
    return up / down


rad, deg = np.radians, np.degrees
names = ["Al2O3", "Al", "SiO2"]
chi = [0] + [chi_of(n) for n in names]
d = [3.0, 40.0]
sigma = [0.8, 0.6, 0.4]
sharp = [0.0, 0.0, 0.0]
c_al, c_sub = chi[2], chi[3]

print(f"photon energy {ENERGY:.2f} keV, wavelength {LAM:.5f} nm")
for n in MATERIAL:
    de, be = delta_beta(n)
    print(f"{n}: density {MATERIAL[n][1]:.2f} g/cm3, "
          f"attenuation {attenuation(n):.1f} 1/cm")
    print(f"  delta {de:.3e}, beta {be:.3e}, "
          f"theta_c {deg(np.arcsin(np.sqrt(chi_of(n).real))):.4f} deg")
print(f"thickness: oxide {d[0]:.1f} nm, Al {d[1]:.1f} nm")
print("sigma, top to bottom:", ", ".join(f"{s:.1f}" for s in sigma), "nm")

# Recursion against the complete set of boundary conditions
match_err = max(abs(parratt(rad(a), chi, d, sharp)
                    - boundary_match(rad(a), chi, d))
                for a in (0.1, 0.22, 0.25, 0.6, 1.2))
assert match_err < 1e-10
print(f"recursion minus linear system, max {match_err:.1e}")

# Critical reflection from bare aluminium
theta_c = np.arcsin(np.sqrt(c_al.real))
b = -c_al.imag / c_al.real
r_crit = (1 + b - np.sqrt(2 * b)) / (1 + b + np.sqrt(2 * b))
r_num = abs(parratt(theta_c, [0, c_al], [], [0]))**2
assert abs(r_num - r_crit) < 1e-10
lossless_al = complex(c_al.real, 0)
below = rad(np.linspace(0.03, 0.22, 40))
for amp in (parratt(below, [0, lossless_al], [], [0.8]),
            graded(below, [0, lossless_al], [], [0.8], 0.02)):
    assert np.max(abs(abs(amp)**2 - 1)) < 1e-9
tail_angle = rad(3.0)
tail = (np.sin(theta_c) / (2 * np.sin(tail_angle)))**4
tail_num = abs(parratt(tail_angle, [0, c_al], [], [0]))**2
assert abs(tail_num / tail - 1) < 2 * (theta_c / tail_angle)**2
print(f"bare Al at theta_c: b {b:.5f}, R formula {r_crit:.4f}, "
      f"recursion {r_num:.4f}")
print(f"bare Al at 3 deg: R {tail_num:.3e}, tail law {tail:.3e}")

# Half-wave points of one lossless film denser than its substrate
lossless_sub = complex(c_sub.real, 0)
angles = np.linspace(theta_c * 1.01, rad(1.3), 20001)
ratio = (abs(parratt(angles, [0, lossless_al, lossless_sub], [40.0], [0, 0]))
         / abs(parratt(angles, [0, lossless_sub], [], [0])))**2
found = angles[find_peaks(-ratio)[0]]
orders = np.arange(1, 40)
predicted = np.arcsin(np.sqrt(c_al.real + (orders * LAM / 80.0)**2))
predicted = predicted[predicted < angles[-1]]
assert len(found) == len(predicted)
assert np.max(abs(found - predicted)) < 2 * (angles[1] - angles[0])
assert ratio.min() > 1 - 1e-9
for m in (1, 2, 5, 10):
    print(f"film minimum m={m}: formula {deg(predicted[m-1]):.4f} deg, "
          f"found {deg(found[m-1]):.4f} deg")

# Order of the roughness error for a single air/aluminium interface
angles = rad(np.linspace(0.05, 0.5, 181))
errors = []
for s in (0.8, 0.4):
    ref = graded(angles, [0, c_al], [], [s], s / 40)
    errors.append([np.max(abs(ref - parratt(angles, [0, c_al], [], [w],
                                            long_corr=lc)))
                   for w, lc in ((0, False), (s, False), (s, True))])
    print(f"sigma {s:.1f} nm, amplitude error: sharp {errors[-1][0]:.2e}, "
          f"Nevot-Croce {errors[-1][1]:.2e}")
    print(f"  with exp(-2 k0^2 sigma^2): {errors[-1][2]:.2e}")
assert 3.5 < errors[0][0] / errors[1][0] < 4.5
assert errors[0][1] / errors[1][1] > 6
assert errors[1][1] < 0.3 * errors[1][2]

# Overflow of the unscaled sweep and stability of the recursion
low = rad(0.1)
k_thick = [np.complex128(normal_k(low, c)) for c in (0, c_al, c_sub)]
limit = np.log(np.finfo(float).max) / k_thick[1].imag
mp.mp.dps = 40
with np.errstate(all="ignore"):
    safe = amplitude_sweep(k_thick, [0.98 * limit], np.exp)
    failed = amplitude_sweep(k_thick, [1.02 * limit], np.exp)
assert np.isfinite(safe) and not np.isfinite(failed)
precise = complex(amplitude_sweep([mp.mpc(complex(q)) for q in k_thick],
                                  [mp.mpf(1.02 * limit)], mp.exp))
stable = parratt(low, [0, c_al, c_sub], [1.02 * limit], [0, 0])
assert abs(stable - precise) < 1e-12
rng = np.random.default_rng(4)
angles = rad(np.linspace(0.02, 2, 200))
largest = 0.0
for _ in range(200):
    eta = rng.uniform(1e-6, 5e-5, 6) - 1j * 10**rng.uniform(-9, -5, 6)
    amp = parratt(angles, [0, *(eta * (2 - eta))],
                  10**rng.uniform(0, 5, 5), [0] * 6)
    assert np.all(np.isfinite(amp))
    largest = max(largest, np.max(abs(amp)**2))
assert largest <= 1 + 1e-11
print(f"Al at 0.1 deg: Im k {k_thick[1].imag:.4f} 1/nm, "
      f"intensity depth {1/(2*k_thick[1].imag):.2f} nm")
print(f"sweep overflow thickness {limit:.0f} nm; "
      f"recursion R there {abs(stable)**2:.5f}")
print(f"largest R in 200 random absorbing stacks {largest:.6f}")

# Worked recursion for the complete rough stack
trace = []
parratt(rad(0.5), chi, d, sigma, trace=trace)
print("recursion at 0.5 deg, media 0 air, 1 oxide, 2 Al, 3 SiO2:")
for j, c in enumerate(chi):
    print(f"  k_{j} = {complex(normal_k(rad(0.5), c)):.6f} 1/nm")
for j, r, x in trace:
    print(f"  r_{j} = {complex(r):.6f}, X_{j} = {complex(x):.6f}")
for a in (0.1, 0.2, 0.3, 0.5, 1.0, 1.5):
    rough_r = abs(parratt(rad(a), chi, d, sigma))**2
    sharp_r = abs(parratt(rad(a), chi, d, sharp))**2
    print(f"theta {a:.1f} deg: R rough {rough_r:.4e}, sharp {sharp_r:.4e}")

# Fringe spacing in the full stack measures the total metal plus oxide
angles = rad(np.linspace(0.4, 1.5, 8001))
scaled = abs(parratt(angles, chi, d, sigma))**2 * np.sin(angles)**4
minima = angles[find_peaks(-scaled)[0]]
k_min = normal_k(minima, c_al).real
d_fit = np.pi / np.polyfit(np.arange(len(minima)), k_min, 1)[0]
assert abs(d_fit - sum(d)) < abs(d_fit - d[1])
print(f"thickness from {len(minima)} fringe minima {d_fit:.2f} nm, "
      f"true total {sum(d):.1f} nm")

# Size of neglected effects, as largest relative change of R on this grid
angles = rad(np.linspace(0.1, 1.5, 561))
base = abs(parratt(angles, chi, d, sigma))**2
effects = {}
alt = [0] + [chi_of(n, dispersion=True) for n in names]
effects["dispersion f'"] = abs(parratt(angles, alt, d, sigma))**2
effects["p polarisation"] = abs(parratt(angles, chi, d, sigma,
                                        p_wave=True))**2
effects["Si below 300 nm oxide"] = abs(parratt(
    angles, chi + [chi_of("Si")], d + [300.0], sigma + [0.3]))**2
nodes, weights = np.polynomial.hermite.hermgauss(15)
spread = rad(0.01) / np.sqrt(8 * np.log(2))
effects["0.01 deg FWHM divergence"] = sum(
    w * abs(parratt(angles + np.sqrt(2) * spread * x, chi, d, sigma))**2
    for x, w in zip(nodes, weights)) / np.sqrt(np.pi)
second = ENERGY - 0.020
alt = [0] + [chi_of(n, energy=second) for n in names]
effects["doublet, 20 eV, weights 2:1"] = (2 * base + abs(parratt(
    angles, alt, d, sigma, lam=wavelength(second)))**2) / 3
effects["roughness factor with upper k squared"] = abs(parratt(
    angles, chi, d, sigma, long_corr=True))**2
effects["graded profile"] = abs(graded(angles, chi, d, sigma, 0.05))**2
changes = {n: np.max(abs(v / base - 1)) for n, v in effects.items()}
assert changes["graded profile"] < 0.2
for n, v in changes.items():
    print(f"neglected: {n}: {100*v:.2f} %")
print("largest of these, each alone on a collimated beam:", max(changes, key=changes.get))
beam, sample = 0.1, 20.0
print(f"beam {beam:.1f} mm, sample {sample:.0f} mm: overspill below "
      f"{deg(np.arcsin(beam/sample)):.3f} deg")
print("done: every assertion held")
```

Printed output:

```
photon energy 8.05 keV, wavelength 0.15402 nm
Al2O3: density 3.10 g/cm3, attenuation 98.8 1/cm
  delta 9.740e-06, beta 1.211e-07, theta_c 0.2529 deg
Al: density 2.70 g/cm3, attenuation 135.0 1/cm
  delta 8.335e-06, beta 1.655e-07, theta_c 0.2339 deg
SiO2: density 2.20 g/cm3, attenuation 79.3 1/cm
  delta 7.037e-06, beta 9.718e-08, theta_c 0.2149 deg
Si: density 2.33 g/cm3, attenuation 149.1 1/cm
  delta 7.440e-06, beta 1.828e-07, theta_c 0.2210 deg
thickness: oxide 3.0 nm, Al 40.0 nm
sigma, top to bottom: 0.8, 0.6, 0.4 nm
recursion minus linear system, max 8.5e-16
bare Al at theta_c: b 0.01985, R formula 0.6731, recursion 0.6731
bare Al at 3 deg: R 2.330e-06, tail law 2.315e-06
film minimum m=1: formula 0.2586 deg, found 0.2586 deg
film minimum m=2: formula 0.3216 deg, found 0.3215 deg
film minimum m=5: formula 0.5991 deg, found 0.5991 deg
film minimum m=10: formula 1.1277 deg, found 1.1277 deg
sigma 0.8 nm, amplitude error: sharp 1.62e-02, Nevot-Croce 1.59e-03
  with exp(-2 k0^2 sigma^2): 2.99e-02
sigma 0.4 nm, amplitude error: sharp 4.20e-03, Nevot-Croce 1.99e-04
  with exp(-2 k0^2 sigma^2): 7.62e-03
Al at 0.1 deg: Im k 0.1506 1/nm, intensity depth 3.32 nm
sweep overflow thickness 4713 nm; recursion R there 0.98141
largest R in 200 random absorbing stacks 0.999998
recursion at 0.5 deg, media 0 air, 1 oxide, 2 Al, 3 SiO2:
  k_0 = 0.356001+0.000000j 1/nm
  k_1 = 0.307114+0.000656j 1/nm
  k_2 = 0.314634+0.000875j 1/nm
  k_3 = 0.321426+0.000503j 1/nm
  r_2 = -0.010337+0.000590j, X_2 = -0.010337+0.000590j
  r_1 = -0.011283-0.000297j, X_1 = -0.020933-0.000113j
  r_0 = 0.064095-0.000943j, X_0 = 0.069805-0.020900j
theta 0.1 deg: R rough 9.8590e-01, sharp 9.8613e-01
theta 0.2 deg: R rough 9.4765e-01, sharp 9.4853e-01
theta 0.3 deg: R rough 5.0477e-02, sharp 5.4591e-02
theta 0.5 deg: R rough 5.3096e-03, sharp 6.8474e-03
theta 1.0 deg: R rough 1.3398e-04, sharp 3.9834e-04
theta 1.5 deg: R rough 3.4834e-06, sharp 4.9491e-05
thickness from 11 fringe minima 42.79 nm, true total 43.0 nm
neglected: dispersion f': 23.74 %
neglected: p polarisation: 0.27 %
neglected: Si below 300 nm oxide: 76.48 %
neglected: 0.01 deg FWHM divergence: 19.28 %
neglected: doublet, 20 eV, weights 2:1: 12.61 %
neglected: roughness factor with upper k squared: 27.31 %
neglected: graded profile: 2.98 %
largest of these, each alone on a collimated beam: Si below 300 nm oxide
beam 0.1 mm, sample 20 mm: overspill below 0.286 deg
done: every assertion held
```
